# The Fröhlich constant and polaron shift of an electron in GaAs: a program that tests the result

```python
"""Froehlich coupling constant and weak-coupling polaron shift.

Result under test (Rydberg units: hbar = 1, electron mass 1/2, e^2 = 2):
    alpha = delta * sqrt(mass / omega),  delta = 1/eps_inf - 1/eps_static
    shift of the band minimum = -alpha * omega   (first order in alpha)
    polaron mass = mass / (1 - alpha/6)          (first order in alpha)
    mean number of phonons in the cloud = alpha / 2
mass: band mass in electron masses; omega: LO phonon energy in Ry;
eps_inf, eps_static: dielectric constants with fixed and relaxed ions.
The squared coupling is |g_q|^2 = strength / (V q^2), V the crystal volume.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Input data of the exercise
mass = 0.067
eps_inf = 10.9
eps_static = 12.9
omega_mev = 36.0

ry_mev = 1000 * const.physical_constants[
    "Rydberg constant times hc in eV"][0]
omega = omega_mev / ry_mev

# Derived formulas
delta = 1 / eps_inf - 1 / eps_static
alpha = delta * np.sqrt(mass / omega)
shift = -alpha * omega
polaron_mass = mass / (1 - alpha / 6)
phonon_number = alpha / 2
radius = 1 / np.sqrt(mass * omega)
strength_formula = 4 * np.pi * omega * delta

# Test: the same constant from the SI expression
energy_si = omega_mev * 1e-3 * const.e
velocity = const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar)
alpha_si = velocity * delta * np.sqrt(mass * const.m_e / (2 * energy_si))
assert abs(alpha_si / alpha - 1) < 1e-7


# Test: coupling strength from the LO pole of the inverse dielectric function
def dielectric(freq, omega_to):
    """One infrared-active oscillator with transverse frequency omega_to."""
    return eps_inf + (eps_static - eps_inf) / (1 - (freq / omega_to)**2)


omega_to = brentq(lambda w: dielectric(omega, w),
                  0.1 * omega, 0.999 * omega, xtol=1e-16, rtol=1e-13)
angles = 2 * np.pi * np.arange(200) / 200
circle = 0.3 * omega * np.exp(1j * angles)
residue = np.mean(circle / dielectric(omega + circle, omega_to)).real
strength = 8 * np.pi * residue      # bare interaction is 8 pi / (V q^2)
assert abs(strength / strength_formula - 1) < 1e-8

# Test: a linearly displaced oscillator is lowered by g^2 / frequency
levels = 60
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
freq_test, g_test = 1.3, 0.9
h_osc = freq_test * lower.T @ lower + g_test * (lower + lower.T)
ground = np.linalg.eigvalsh(h_osc)[0]
assert abs(ground + g_test**2 / freq_test) < 1e-10


# Test: second-order energy with recoil, modes +q and -q, total momentum zero
def two_mode_ground(g, recoil, size=7):
    """Exact ground energy; phonon energy 1, recoil = q^2 / mass."""
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    one = np.eye(size)
    b_plus, b_minus = np.kron(b, one), np.kron(one, b)
    n_plus, n_minus = b_plus.T @ b_plus, b_minus.T @ b_minus
    momentum = n_plus - n_minus
    field = b_plus + b_plus.T + b_minus + b_minus.T
    ham = recoil * momentum @ momentum + n_plus + n_minus + g * field
    return np.linalg.eigvalsh(ham)[0]


recoil = 1.5
remainders = [two_mode_ground(g, recoil) + 2 * g**2 / (1 + recoil)
              for g in (0.02, 0.04)]
assert abs(remainders[1]) < 0.01 * 2 * 0.04**2 / (1 + recoil)
assert abs(remainders[1] / remainders[0] - 16) < 0.5   # remainder ~ g^4

# Momentum integrals, using the strength found from the LO pole
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = np.pi / 4 * (nodes + 1)
q = np.tan(theta) / radius
q_weight = np.pi / 4 * weights / np.cos(theta)**2 / radius
cosines, cos_weight = np.polynomial.legendre.leggauss(40)


def phonon_sum(k, power):
    """Sum over q of |g_q|^2 / (energy denominator)^power."""
    denom = (omega + q[:, None]**2 / mass
             - 2 * k * q[:, None] * cosines[None, :] / mass)
    volume = 2 * np.pi * q**2 * q_weight / (2 * np.pi)**3
    coupling = strength / q**2
    return (volume * coupling) @ (denom**(-power)) @ cos_weight


shift_numeric = -phonon_sum(0.0, 1)
assert abs(shift_numeric / (-alpha_si * omega) - 1) < 1e-7
number_numeric = phonon_sum(0.0, 2)
assert abs(number_numeric / phonon_number - 1) < 1e-7

# Test: mass from the curvature; the k^4 term leaves an error near 2e-4
k_small = 0.02 / radius
curvature = (-phonon_sum(k_small, 1) - shift_numeric) / k_small**2
assert abs(curvature / (-alpha / (6 * mass)) - 1) < 1e-3
mass_numeric = 1 / (1 / mass + curvature)
assert abs(mass_numeric / polaron_mass - 1) < 1e-5


# Test: wave vector below which 90 percent of the shift arises
def share(limit):
    """Part of the shift from q < limit; limit in units of 1 / radius."""
    part = quad(lambda s: strength / (2 * np.pi**2) / radius
                / (omega + (s / radius)**2 / mass), 0, limit)[0]
    return part / abs(shift_numeric)


q90 = brentq(lambda s: share(s) - 0.9, 1, 20) / radius
assert abs(q90 * radius / np.tan(0.45 * np.pi) - 1) < 1e-6

# Sensitivity to the static dielectric constant
eps_changed = eps_static + 0.1
alpha_changed = (1 / eps_inf - 1 / eps_changed) * np.sqrt(mass / omega)
change_percent = 100 * (alpha_changed / alpha - 1)

print(f"band mass                          {mass:.3f} electron masses")
print(f"dielectric constant, fixed ions    {eps_inf:.1f} (no unit)")
print(f"dielectric constant, static        {eps_static:.1f} (no unit)")
print(f"LO phonon energy                   {omega_mev:.1f} meV")
print(f"one rydberg                        {ry_mev:.2f} meV")
print(f"LO phonon energy                   {omega:.7f} Ry")
print(f"1/eps_inf                          {1 / eps_inf:.6f} (no unit)")
print(f"1/eps_static                       {1 / eps_static:.6f} (no unit)")
print(f"difference delta                   {delta:.6f} (no unit)")
print(f"mass/omega                         {mass / omega:.3f} 1/Ry")
print(f"sqrt(mass/omega)                   {np.sqrt(mass / omega):.4f}"
      " Ry^(-1/2)")
print(f"alpha, Rydberg formula             {alpha:.5f} (no unit)")
print(f"alpha, SI formula                  {alpha_si:.5f} (no unit)")
print(f"polaron shift, formula             {shift:.4e} Ry")
print(f"polaron shift, momentum integral   {shift_numeric:.4e} Ry")
print(f"polaron shift, formula             {shift * ry_mev:.3f} meV")
print(f"alpha/6                            {alpha / 6:.5f} (no unit)")
print(f"polaron mass, formula              {polaron_mass:.5f}"
      " electron masses")
print(f"polaron mass, numerical curvature  {mass_numeric:.5f}"
      " electron masses")
print(f"mean phonon number, formula        {phonon_number:.4f} (no unit)")
print(f"mean phonon number, integral       {number_numeric:.4f} (no unit)")
print(f"polaron length r_p                 {radius:.2f} bohr")
print(f"90 percent of shift from q below   {q90:.4f} 1/bohr")
print(f"wavelength at that q               {2 * np.pi / q90:.1f} bohr")
print(f"changed static constant            {eps_changed:.1f} (no unit)")
print(f"alpha with changed constant        {alpha_changed:.5f} (no unit)")
print(f"relative change of alpha           {change_percent:.1f} percent")
print("done: every assertion held")
```

Printed output:

```
band mass                          0.067 electron masses
dielectric constant, fixed ions    10.9 (no unit)
dielectric constant, static        12.9 (no unit)
LO phonon energy                   36.0 meV
one rydberg                        13605.69 meV
LO phonon energy                   0.0026460 Ry
1/eps_inf                          0.091743 (no unit)
1/eps_static                       0.077519 (no unit)
difference delta                   0.014224 (no unit)
mass/omega                         25.322 1/Ry
sqrt(mass/omega)                   5.0321 Ry^(-1/2)
alpha, Rydberg formula             0.07157 (no unit)
alpha, SI formula                  0.07157 (no unit)
polaron shift, formula             -1.8938e-04 Ry
polaron shift, momentum integral   -1.8938e-04 Ry
polaron shift, formula             -2.577 meV
alpha/6                            0.01193 (no unit)
polaron mass, formula              0.06781 electron masses
polaron mass, numerical curvature  0.06781 electron masses
mean phonon number, formula        0.0358 (no unit)
mean phonon number, integral       0.0358 (no unit)
polaron length r_p                 75.11 bohr
90 percent of shift from q below   0.0841 1/bohr
wavelength at that q               74.7 bohr
changed static constant            13.0 (no unit)
alpha with changed constant        0.07458 (no unit)
relative change of alpha           4.2 percent
done: every assertion held
```
